# Persson's error-function law for real contact area and its low-load slope: a numerical check

```python
"""
Result under test (Persson's closure for nonadhesive elastic rough contact):
    A/A0 = erf(sqrt(2)*p0/(Es*g)),  low-load slope sqrt(8/pi) in p0/(Es*g).
A/A0: real contact fraction; p0: mean applied pressure;
Es = E/(1-nu^2): plane-strain modulus; g: rms full surface gradient;
V = (Es*g/2)^2: variance of pressure in full contact.
The closure is approximate in partial contact. A numerical half-space
contact solution, free of that closure, measures its error.
Dimensionless contact calculations use Es = 1 and a period of 2*pi.
"""
import numpy as np
import sympy as sp
from scipy import constants, fft
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import erf


def check_half_space_response():
    """Check the displacement field against equilibrium and surface loads."""
    x, z = sp.symbols("x z", real=True)
    q, p, mu, nu = sp.symbols("q p mu nu", positive=True)
    lam = 2 * mu * nu / (1 - 2 * nu)
    scale = p / (2 * mu * q) * sp.exp(-q * z)
    ux = -scale * (1 - 2 * nu - q * z) * sp.sin(q * x)
    uz = scale * (2 * (1 - nu) + q * z) * sp.cos(q * x)
    div = sp.diff(ux, x) + sp.diff(uz, z)
    for u, axis in ((ux, x), (uz, z)):
        force = mu * (sp.diff(u, x, 2) + sp.diff(u, z, 2))
        force += (lam + mu) * sp.diff(div, axis)
        assert sp.simplify(force) == 0
    shear = mu * (sp.diff(ux, z) + sp.diff(uz, x))
    normal = lam * div + 2 * mu * sp.diff(uz, z)
    assert sp.simplify(shear.subs(z, 0)) == 0
    assert sp.simplify(normal.subs(z, 0) + p * sp.cos(q * x)) == 0
    young = 2 * mu * (1 + nu)
    modulus = young / (1 - nu**2)
    expected = 2 * p * sp.cos(q * x) / (modulus * q)
    assert sp.simplify(uz.subs(z, 0) - expected) == 0


def wave_numbers(n):
    kx = fft.fftfreq(n, 1 / n)[:, None]
    ky = fft.rfftfreq(n, 1 / n)[None, :]
    return np.hypot(kx, ky)


def random_surface(rng, n, low, high, hurst=0.8):
    q = wave_numbers(n)
    amplitude = np.zeros_like(q)
    band = (q >= low) & (q < high)
    amplitude[band] = q[band] ** (-1 - hurst)
    noise = rng.standard_normal((n, n))
    return fft.irfft2(fft.rfft2(noise) * amplitude, s=(n, n))


def rms_gradient(height):
    """Fourth-order real-space differences, independent of the FFT kernel."""
    dx = 2 * np.pi / height.shape[0]
    total = 0.0
    for axis in (0, 1):
        near = np.roll(height, -1, axis) - np.roll(height, 1, axis)
        far = np.roll(height, -2, axis) - np.roll(height, 2, axis)
        total += np.mean(((8 * near - far) / (12 * dx)) ** 2)
    return np.sqrt(total)


def full_contact_pressure(height):
    n = height.shape[0]
    return fft.irfft2(0.5 * wave_numbers(n) * fft.rfft2(height), s=(n, n))


def absorbing_walk(start, steps):
    """Unbiased unit-step walk; probability reaching zero is removed."""
    prob = np.zeros(start + steps + 2)
    prob[start] = 1.0
    for _ in range(steps):
        new = np.zeros_like(prob)
        new[1:-1] = 0.5 * (prob[:-2] + prob[2:])
        prob = new
    return prob


def image_density(p, load, variance):
    direct = np.exp(-(p - load) ** 2 / (2 * variance))
    image = np.exp(-(p + load) ** 2 / (2 * variance))
    return (direct - image) / np.sqrt(2 * np.pi * variance)


def solve_contact(height, load):
    """Constrained conjugate gradients for periodic elastic contact."""
    n = height.shape[0]
    q = wave_numbers(n)
    compliance = np.zeros_like(q)
    compliance[q > 0] = 2 / q[q > 0]

    def displacement(pressure):
        return fft.irfft2(compliance * fft.rfft2(pressure), s=(n, n))

    p = np.full((n, n), float(load))
    direction = np.zeros_like(p)
    keep, old_norm = 0.0, 1.0
    for _ in range(300):
        contact = p > 0
        gap = displacement(p) - height
        gap -= gap[contact].mean()
        norm = np.sum(gap[contact] ** 2)
        direction = np.where(
            contact, gap + keep * norm / old_norm * direction, 0.0)
        old_norm = norm
        response = displacement(direction)
        response -= response[contact].mean()
        step = np.sum(gap[contact] * direction[contact])
        step /= np.sum(response[contact] * direction[contact])
        previous = p.copy()
        p = np.maximum(p - step * direction, 0.0)
        overlap = (p == 0) & (gap < 0)
        keep = 0.0 if overlap.any() else 1.0
        p[overlap] -= step * gap[overlap]
        p *= load / p.mean()
        if np.abs(p - previous).mean() < 1e-6 * load:
            break
    contact = p > 0
    gap = displacement(p) - height
    gap -= gap[contact].mean()
    size = height.std()
    assert p.min() >= 0 and abs(p.mean() / load - 1) < 1e-10
    assert np.sqrt(np.mean(gap[contact] ** 2)) < 1e-3 * size
    assert gap.min() > -1e-2 * size
    return p


check_half_space_response()

# Full-contact variance and independence of pressure from separate bands.
rng = np.random.default_rng(71)
variance_errors = []
conditional_sum = conditional_count = all_sum = all_count = 0.0
for _ in range(40):
    coarse = random_surface(rng, 128, 4, 8)
    fine = random_surface(rng, 128, 8, 16)
    total = coarse + fine
    pressure = full_contact_pressure(total)
    # The 128 grid has an rms difference error below one percent.
    predicted = (rms_gradient(total) / 2) ** 2
    variance_errors.append(pressure.var() / predicted - 1)
    old = full_contact_pressure(coarse)
    increment = full_contact_pressure(fine)
    selected = old > np.quantile(old, 2 / 3)
    conditional_sum += np.sum(increment[selected] ** 2)
    conditional_count += selected.sum()
    all_sum += np.sum(increment ** 2)
    all_count += increment.size
variance_error = np.max(np.abs(variance_errors))
assert variance_error < 0.02
conditional_ratio = (conditional_sum / conditional_count) / (all_sum / all_count)
assert abs(conditional_ratio - 1) < 0.08  # finite random sample

# Absorbing diffusion, computed by explicit probability propagation.
start, steps = 40, 1600
prob = absorbing_walk(start, steps)
sites = np.arange(prob.size)
walk_area = prob.sum()
walk_formula = erf(start / np.sqrt(2 * steps))
assert abs(walk_area - walk_formula) < 1e-3
assert abs(np.sum(sites * prob) / start - 1) < 1e-10
even = sites[::2]
density = image_density(even, start, steps)
assert np.max(np.abs(prob[::2] / 2 - density)) < 2e-3 * density.max()
small_start, many_steps = 4, 10000
small_area = absorbing_walk(small_start, many_steps).sum()
walk_slope = small_area / (small_start / (2 * np.sqrt(many_steps)))
slope = np.sqrt(8 / np.pi)
assert abs(walk_slope / slope - 1) < 1e-3

# Smooth periodic bump: Hertz check and square-root pressure edge.
coordinate = np.arange(256) * 2 * np.pi / 256
bump = np.cos(coordinate)[:, None] + np.cos(coordinate)[None, :]
bump_load = 0.02
bump_pressure = solve_contact(bump, bump_load)
force = bump_load * (2 * np.pi) ** 2
hertz_radius = (3 * force / 4) ** (1 / 3)
hertz_area = np.pi * hertz_radius ** 2 / (2 * np.pi) ** 2
bump_area = np.mean(bump_pressure > 0)
# Finite bump curvature changes and the pixel edge allow a ten-percent error.
assert abs(bump_area / hertz_area - 1) < 0.10
positive = bump_pressure[bump_pressure > 0]
edge_ratio = (np.mean(positive < 0.8 * positive.max())
              / np.mean(positive < 0.4 * positive.max()))
assert 3.2 < edge_ratio < 4.5  # quadratic area law gives four

# Rough contact without the diffusion closure.
reduced_loads = np.array([0.05, 0.2, 0.5])
areas_coarse = np.zeros(3)
areas_fine = np.zeros(3)
for seed in (11, 29):
    rough = random_surface(np.random.default_rng(seed), 256, 4, 16)
    rough /= rms_gradient(rough)
    for i, load in enumerate(reduced_loads):
        areas_fine[i] += np.mean(solve_contact(rough, load) > 0) / 2
        areas_coarse[i] += np.mean(
            solve_contact(rough[::2, ::2], load) > 0) / 2
areas_elastic = 2 * areas_fine - areas_coarse
areas_theory = erf(np.sqrt(2) * reduced_loads)
area_ratios = areas_elastic / areas_theory
assert 1.0 < area_ratios[0] < 1.6
assert 0.9 < area_ratios[2] < 1.2

# Range of the linear law: its excess over erf reaches five percent.
x_five = brentq(lambda x: 2 * x / np.sqrt(np.pi) / erf(x) - 1.05, 0.01, 1)
area_five = erf(x_five)
assert abs(x_five ** 2 / 3 - 0.05) < 0.005

# Rough typical pad inputs; lengths in micrometres and stresses in MPa.
load_psi = 3.0
p0 = load_psi * constants.psi / 1e6
young, poisson = 100.0, 0.4
modulus = young / (1 - poisson ** 2)
height_rms, hurst = 3.0, 0.8
long_wave, short_wave = 200.0, 20.0
q_long = 2 * np.pi / long_wave


def gradient_from_spectrum(shortest):
    """Isotropic power spectrum proportional to q^(-2-2*hurst)."""
    q_short = 2 * np.pi / shortest
    height_moment = quad(lambda q: q ** (-1 - 2 * hurst), q_long, q_short)[0]
    slope_moment = quad(lambda q: q ** (1 - 2 * hurst), q_long, q_short)[0]
    return height_rms * np.sqrt(slope_moment / height_moment)


def contact_fraction(load, stiffness, gradient):
    return erf(np.sqrt(2) * load / (stiffness * gradient))


gradient = gradient_from_spectrum(short_wave)
spread = modulus * gradient / 2
area = contact_fraction(p0, modulus, gradient)
linear_area = slope * p0 / (modulus * gradient)
contact_pressure = p0 / area
double_area = contact_fraction(2 * p0, modulus, gradient)
assert abs(linear_area / area - 1) < 1e-4

# Sizes of neglected effects, using rough material inputs.
hardness = 40.0
over_hard = quad(lambda p: image_density(p, p0, spread ** 2),
                 hardness, hardness + 12 * spread)[0] / area
assert abs(over_hard / np.exp(-hardness ** 2 / (2 * spread ** 2)) - 1) < 1e-3
adhesion_work = 0.02
patch_radius = short_wave / 4
adhesive_pressure = 2 * np.sqrt(
    2 * modulus * 1e6 * adhesion_work / (np.pi * patch_radius * 1e-6)) / 1e6
viscosity, speed = 1e-3, 1.0
gap_size = 3 * height_rms
fluid_pressure = (6 * viscosity * speed
                  / ((gap_size * 1e-6) ** 2 * q_long * 1e6)) / 1e3
oxide_young, oxide_poisson = 70e3, 0.17
oxide_modulus = oxide_young / (1 - oxide_poisson ** 2)
pad_thickness = 1300.0
soft_area = contact_fraction(p0, 0.7 * modulus, gradient)
fine_cutoff = short_wave / 10
fine_gradient = gradient_from_spectrum(fine_cutoff)
fine_area = contact_fraction(p0, modulus, fine_gradient)

print(f"Low-load slope, theory: {slope:.5f}; absorbing walk: {walk_slope:.5f}")
print(f"Walk area: {walk_area:.5f}; error-function area: {walk_formula:.5f}")
print(f"Largest full-contact variance error: {100*variance_error:.2f} %")
print(f"Conditional/unconditional increment variance: {conditional_ratio:.3f}")
print(f"Smooth bump area, numerical/Hertz: {bump_area/hertz_area:.3f}")
print(f"Edge area ratio on doubling pressure: {edge_ratio:.2f}")
for load, coarse_a, fine_a, elastic_a, theory_a in zip(
        reduced_loads, areas_coarse, areas_fine, areas_elastic, areas_theory):
    print(f"p0/(Es g)={load:.2f}: area grid128={coarse_a:.4f}, "
          f"grid256={fine_a:.4f}, extrapolated={elastic_a:.4f}, "
          f"theory={theory_a:.4f}, ratio={elastic_a/theory_a:.3f}")
print(f"Elastic A/A0 divided by p0/(Es g), lowest load: "
      f"{areas_elastic[0]/reduced_loads[0]:.3f}")
print(f"Linear law 5 % above erf law at contact fraction: {area_five:.3f}")
print(f"Applied pressure: {load_psi:.1f} psi = {1e3*p0:.2f} kPa")
print(f"Pad Young modulus: {young:.0f} MPa; Poisson ratio: {poisson:.2f}")
print(f"Pad plane-strain modulus: {modulus:.2f} MPa")
print(f"Rms roughness: {height_rms:.1f} um; Hurst exponent: {hurst:.1f}")
print(f"Roughness wavelengths: {long_wave:.0f} to {short_wave:.0f} um")
print(f"Rms gradient: {gradient:.4f}")
print(f"Full-contact pressure standard deviation: {spread:.2f} MPa")
print(f"Reduced load p0/(Es g): {p0/(modulus*gradient):.4e}")
print(f"Real contact fraction: {area:.4e} = {100*area:.4f} %")
print(f"Mean real contact pressure: {contact_pressure:.3f} MPa")
print(f"At doubled load: fraction={double_area:.4e}, "
      f"mean contact pressure={2*p0/double_area:.3f} MPa")
print(f"Pad hardness input: {hardness:.0f} MPa")
print(f"Contact area above hardness, diffusion closure: {100*over_hard:.2f} %")
print(f"Adhesion inputs: work={adhesion_work:.3f} J/m2, "
      f"patch radius={patch_radius:.1f} um")
print(f"Mean adhesive traction scale: {adhesive_pressure:.2f} MPa = "
      f"{100*adhesive_pressure/contact_pressure:.1f} % of contact pressure")
print(f"Slurry inputs: viscosity={1e3*viscosity:.1f} mPa s, "
      f"speed={speed:.1f} m/s, gap={gap_size:.1f} um")
print(f"Slurry pressure scale from roughness alone: {fluid_pressure:.2f} kPa = "
      f"{100*fluid_pressure/(1e3*p0):.1f} % of applied pressure")
print(f"Oxide inputs: E={oxide_young/1e3:.0f} GPa, nu={oxide_poisson:.2f}")
print(f"Pad/oxide plane-strain modulus: {100*modulus/oxide_modulus:.3f} %")
print(f"Rms gradient squared: {100*gradient**2:.2f} %")
print(f"Pad thickness: {pad_thickness/1e3:.1f} mm; "
      f"longest-wave q times thickness: {q_long*pad_thickness:.1f}")
print(f"Contact fraction after 30 % softening: {soft_area:.4e}")
print(f"Shorter cutoff {fine_cutoff:.1f} um: gradient={fine_gradient:.4f}, "
      f"contact fraction={fine_area:.4e}")
print("all tests passed")
```

Printed output:

```
Low-load slope, theory: 1.59577; absorbing walk: 1.59525
Walk area: 0.68254; error-function area: 0.68269
Largest full-contact variance error: 0.36 %
Conditional/unconditional increment variance: 0.990
Smooth bump area, numerical/Hertz: 1.054
Edge area ratio on doubling pressure: 3.63
p0/(Es g)=0.05: area grid128=0.1184, grid256=0.1135, extrapolated=0.1086, theory=0.0797, ratio=1.364
p0/(Es g)=0.20: area grid128=0.3915, grid256=0.3815, extrapolated=0.3716, theory=0.3108, ratio=1.195
p0/(Es g)=0.50: area grid128=0.7620, grid256=0.7554, extrapolated=0.7487, theory=0.6827, ratio=1.097
Elastic A/A0 divided by p0/(Es g), lowest load: 2.173
Linear law 5 % above erf law at contact fraction: 0.415
Applied pressure: 3.0 psi = 20.68 kPa
Pad Young modulus: 100 MPa; Poisson ratio: 0.40
Pad plane-strain modulus: 119.05 MPa
Rms roughness: 3.0 um; Hurst exponent: 0.8
Roughness wavelengths: 200 to 20 um
Rms gradient: 0.2347
Full-contact pressure standard deviation: 13.97 MPa
Reduced load p0/(Es g): 7.4018e-04
Real contact fraction: 1.1811e-03 = 0.1181 %
Mean real contact pressure: 17.512 MPa
At doubled load: fraction=2.3623e-03, mean contact pressure=17.512 MPa
Pad hardness input: 40 MPa
Contact area above hardness, diffusion closure: 1.66 %
Adhesion inputs: work=0.020 J/m2, patch radius=5.0 um
Mean adhesive traction scale: 1.10 MPa = 6.3 % of contact pressure
Slurry inputs: viscosity=1.0 mPa s, speed=1.0 m/s, gap=9.0 um
Slurry pressure scale from roughness alone: 2.36 kPa = 11.4 % of applied pressure
Oxide inputs: E=70 GPa, nu=0.17
Pad/oxide plane-strain modulus: 0.165 %
Rms gradient squared: 5.51 %
Pad thickness: 1.3 mm; longest-wave q times thickness: 40.8
Contact fraction after 30 % softening: 1.6874e-03
Shorter cutoff 2.0 um: gradient=0.4345, contact fraction=6.3815e-04
all tests passed
```
